**Plasmon zero-point attraction between two metallic sheets**

The program tests the energy per area \(E/A=-K\sqrt{n/m}\,d^{-5/2}\) for two thin sheets with carrier density \(n\), carrier mass \(m\) and separation \(d\), in Hartree atomic units. It asserts that the coupled plasmon frequencies agree with a finite-difference Poisson solution combined with diagonalized equations of motion. An explicit mode sum in a large box reproduces the constant and the power; the output gives \(K=0.012562\) and a power of 2.5007. Diagonalized pairs of bound oscillators, integrated over the plane, confirm the \(d^{-4}\) pair sum, and a model of smooth sheets of bound charge, coupled within and between the sheets without retardation, is asserted to reach both laws in its limits. Further assertions cover the imaginary-frequency formula, the pressure, the ideal-mirror and classical thermal limits, the slab reflection and the response of moving carriers. For two monolayers with rough metallic-telluride parameters at 30 nm, the output shows an ideal energy of −383 nJ/m² and a pressure of 31.9 Pa. Scattering and bound electrons change that attraction by −14.6 % and +15.5 %, and the combined model, which leaves out thickness, lies 4 % above the ideal law.

## Verification by program

```python
"""
Result under test: two parallel thin metallic sheets attract with the energy
    E/A = -K sqrt(n/m) d**(-5/2)
from the zero-point energy of their coupled plasmons,
    omega(+/-)**2 = (2 pi n q/m) (1 +/- exp(-q d)),
whereas a sum over r**(-6) pairs of bound charges gives d**(-4).
Symbols (Hartree atomic units inside the program): n carriers per area,
m carrier mass (1 here), d distance between sheets, q in-plane wavenumber,
u imaginary frequency, alpha in-plane polarizability per area.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.special import gamma, zeta

PI = np.pi
nodes, weights = np.polynomial.legendre.leggauss(200)
T01, W01 = (nodes + 1) / 2, weights / 2          # quadrature on (0, 1)

# ---- units and example parameters (rough regime of a metallic telluride) ----
BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE = sc.physical_constants["Hartree energy"][0]
NM = 1e-9 / BOHR
EV = sc.e / HARTREE
LIGHT = 1 / sc.fine_structure
density_cm2, distance_nm, kelvin = 8e14, 30.0, 300.0
scatter_ev, thickness_nm, eps_bound, bound_ev = 0.1, 0.7, 10.0, 3.0
density = density_cm2 * 1e4 * BOHR**2
distance = distance_nm * NM
temperature = kelvin * sc.k / HARTREE
scatter = scatter_ev * EV
thickness = thickness_nm * NM
bound_freq = bound_ev * EV
alpha_bound = thickness * (eps_bound - 1) / (4 * PI)
fermi_velocity = np.sqrt(2 * PI * density)       # spin 2, one valley, m = 1


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# ---- coupled modes from Poisson's equation and the equations of motion ----
def sheet_potential(q, d, step=0.005, half_width=30.0):
    """Potential of a unit charge wave, on its own sheet and at distance d."""
    half = int(round(half_width / step))
    size = 2 * half + 1
    band = np.full((3, size), 1 / step**2)
    band[1] = -2 / step**2 - q**2
    source = np.zeros(size)
    source[half] = -4 * PI / step
    phi = solve_banded((1, 1), band, source)
    return phi[half], phi[half + int(round(d / step))]


q_test, d_test, n_test = 0.7, 1.5, 0.3
same, other = sheet_potential(q_test, d_test)
motion = np.zeros((4, 4), complex)               # densities, then velocities
motion[:2, 2:] = -1j * q_test * n_test * np.eye(2)
motion[2:, :2] = -1j * q_test * np.array([[same, other], [other, same]])
found = np.sort(np.abs(np.linalg.eigvals(motion).imag))
for got, sign in ((found[0], -1), (found[3], 1)):
    rule = np.sqrt(2 * PI * n_test * q_test
                   * (1 + sign * np.exp(-q_test * d_test)))
    assert close(got, rule, 1e-4)

# ---- the constant K: series, and explicit sum over modes in a large box ----
j = np.arange(1, 801)
binomials = np.cumprod((1.5 - j) / j)            # binomial(1/2, j)
terms = -gamma(2.5) / np.sqrt(2 * PI) * binomials[1::2] / j[1::2]**2.5
K = terms.sum()


def box_energy(d, inv_mass_x=1.0, inv_mass_y=1.0, box=200.0, top=300):
    """Zero-point energy per area, mode by mode, for n = 1."""
    k = 2 * PI / box * np.arange(-top, top + 1)
    kx, ky = np.meshgrid(k, k)
    q = np.hypot(kx, ky)
    q[top, top] = 1.0                            # uniform mode: removed below
    single = 2 * PI * (inv_mass_x * kx**2 + inv_mass_y * ky**2) / q
    y = np.exp(-q * d)
    shift = np.sqrt(single) * (np.sqrt(1 + y) + np.sqrt(1 - y) - 2)
    shift[top, top] = 0.0
    return 0.5 * shift.sum() / box**2


box_one, box_two = box_energy(1.0), box_energy(2.0)
box_power = -np.log(box_two / box_one) / np.log(2)
assert close(-box_one, K, 1e-3)
assert abs(box_power - 2.5) < 3e-3


# ---- sum over pairs of in-plane oscillators, each pair diagonalized ----
def pair_sum(d, gap):
    """Energy per area for n = 1: pair zero-point shifts over the plane."""
    rho = 30 * d * T01**2
    r = np.hypot(rho, d)
    springs = np.zeros((rho.size, 4, 4))
    for i in range(4):
        springs[:, i, i] = gap**2
    for i, dip in ((0, (2 * rho**2 - d**2) / r**5), (1, -1 / r**3)):
        springs[:, i, i + 2] = springs[:, i + 2, i] = -dip
    freq = np.sqrt(np.linalg.eigvalsh(springs))
    shift = 0.5 * (freq - gap).sum(axis=1)
    return np.sum(W01 * 60 * d * T01 * 2 * PI * rho * shift)


def pair_law(d, n, gap):
    return -3 * PI / 32 * n**2 / (gap**3 * d**4)


assert close(pair_sum(10.0, 1.0), pair_law(10.0, 1.0, 1.0), 1e-3)
assert close(pair_sum(16.0, 0.7), pair_law(16.0, 1.0, 0.7), 1e-3)


# ---- smooth bound-charge sheets, no lattice: both laws are limits ----
def bound_sheets(d, n=1.0, gap=1.0):
    x = 25 * T01**2
    q, y = x / d, np.exp(-x)
    base = 2 * PI * n * q
    shift = (np.sqrt(gap**2 + base * (1 + y))
             + np.sqrt(gap**2 + base * (1 - y))
             - 2 * np.sqrt(gap**2 + base))
    return np.sum(W01 * 50 * T01 / d * q * shift) / (4 * PI)


def local_power(energy, d, step=1.02):
    return -np.log(energy(d * step) / energy(d / step)) / (2 * np.log(step))


crossover = 2 * PI                               # 2 pi n/(m gap^2), n = gap = 1
near, far = 1e-4 * crossover, 1e4 * crossover
assert close(bound_sheets(near), -K * near**-2.5, 5e-3)
assert close(bound_sheets(far), pair_law(far, 1.0, 1.0), 2e-3)
assert abs(local_power(bound_sheets, near) - 2.5) < 0.01
assert abs(local_power(bound_sheets, far) - 4.0) < 0.01


# ---- imaginary-frequency form, open to several corrections ----
def slab_reflection(eps, q, t):
    """Static-field reflection of a slab, sign chosen positive."""
    loss = -np.expm1(-2 * q * t)
    return (eps**2 - 1) * loss / (4 * eps + (eps - 1)**2 * loss)


def sheet_energy(d, alpha, light=np.inf, temp=0.0, t=0.0, second_order=False):
    """Interaction energy per area for a response alpha(u, q)."""
    if temp > 0:
        u = 2 * PI * temp * np.arange(int(4 / (2 * PI * temp)) + 2)
        wu = np.full(u.size, 2 * PI * temp)
        u[0], wu[0] = 1e-9, wu[0] / 2
    else:
        scale = np.sqrt(2 * PI * density / d)
        u = scale * T01 / (1 - T01)
        wu = scale * W01 / (1 - T01)**2
    u = u[:, None]
    kappa = u / light + 25 * T01**2 / d          # decay constant in the gap
    wk = W01 * 50 * T01 / d
    a = alpha(u, kappa)
    if t > 0:                                    # d runs centre to centre
        r_tm = slab_reflection(1 + 4 * PI * a / t, kappa, t)
        r_tm = r_tm * np.exp(kappa * t)
    else:
        r_tm = 2 * PI * kappa * a / (1 + 2 * PI * kappa * a)
    trip = np.exp(-2 * kappa * d)
    if second_order:
        value = -r_tm**2 * trip
    else:
        value = np.log1p(-r_tm**2 * trip)
    if np.isfinite(light):
        s = 2 * PI * a * u**2 / (light**2 * kappa)
        value = value + np.log1p(-(s / (1 + s))**2 * trip)
    return np.sum(wu[:, None] * wk * kappa * value) / (4 * PI**2)


def free(u, q):
    return density / u**2 + 0 * q


def damped(u, q):
    return density / (u * (u + scatter)) + 0 * q


def bound(u, q):
    return alpha_bound / (1 + (u / bound_freq)**2) + 0 * q


def moving(u, q):
    """Free carriers with the Fermi velocity kept (collisionless)."""
    root = np.sqrt(1 + (fermi_velocity * q / u)**2)
    return fermi_velocity**2 / (PI * u**2 * root * (1 + root))


def ideal(d):
    return -K * np.sqrt(density) * d**-2.5


reference = sheet_energy(distance, free)
assert close(reference, ideal(distance), 2e-4)
second = sheet_energy(distance, free, second_order=True)
assert close(second / reference, terms[0] / K, 1e-3)
h = 0.01 * distance
slope = (sheet_energy(distance + h, free)
         - sheet_energy(distance - h, free)) / (2 * h)
pressure = 2.5 * abs(ideal(distance)) / distance
assert close(slope, pressure, 2e-3)              # finite-difference error

# retarded limit of ideal mirrors, and classical limit at large distance
mirror_d = 1.3e5
mirror = sheet_energy(mirror_d, lambda u, q: 1e12 * free(u, q), light=LIGHT)
assert close(mirror, -PI**2 * LIGHT / (720 * mirror_d**3), 2e-3)
hot = sheet_energy(1e6, free, temp=temperature)
assert close(hot, -temperature * zeta(3) / (16 * PI * 1e12), 2e-3)
assert close(sheet_energy(distance, free, temp=1e-4), reference, 2e-3)

# slab reflection from matched potentials and displacements at both faces
eps, q, t = 5.0, 0.8, 0.6
down, up = np.exp(-q * t), np.exp(q * t)
match = np.array([[1, -1, -1, 0], [1, eps, -eps, 0],
                  [0, down, up, -down], [0, -eps * down, eps * up, down]])
reflected = np.linalg.solve(match, np.array([-1.0, 1.0, 0.0, 0.0]))[0]
assert close(-reflected, slab_reflection(eps, q, t), 1e-10)

# response of moving carriers from an average over the Fermi circle
angle = 2 * PI * np.arange(400) / 400
u1, q1 = 0.02, 0.05
drift = (fermi_velocity * q1 * np.cos(angle))**2
average = np.mean(drift / (u1**2 + drift)) / (PI * q1**2)
assert close(moving(u1, q1), average, 1e-8)


# ---- what the ideal law neglects in the example ----
def combined(d):
    return sheet_energy(d, lambda u, q: damped(u, q) + bound(u, q),
                        light=LIGHT, temp=temperature)


changes = {
    "temperature 300 K": sheet_energy(distance, free, temp=temperature),
    "scattering": sheet_energy(distance, damped),
    "bound electrons": sheet_energy(
        distance, lambda u, q: free(u, q) + bound(u, q)),
    "retardation": sheet_energy(distance, free, light=LIGHT),
    "Fermi velocity": sheet_energy(distance, moving),
    "thickness (isotropic slab)": sheet_energy(distance, free, t=thickness),
}
mass_change = box_energy(1.0, 4 / 3, 2 / 3) / box_one - 1

pair_bound = pair_law(distance, alpha_bound * bound_freq**2, bound_freq)
equal_distance = distance * (pair_bound / ideal(distance))**(2 / 3)
equal_pair = pair_law(equal_distance, alpha_bound * bound_freq**2, bound_freq)
assert close(equal_pair, ideal(equal_distance), 1e-9)

surface = HARTREE / BOHR**2 * 1e9                # to nJ/m^2
single = np.sqrt(2 * PI * density / distance) / EV
print(f"K, constant of the law = {K:.6f}")
print(f"K from mode sum in a box = {-box_one:.6f}")
print(f"power of 1/d from mode sum = {box_power:.4f}")
print(f"share of K from second order = {100 * terms[0] / K:.2f} %")
print("bound-charge sheets: d/d_c, power of 1/d, pair sum / full energy")
for ratio in (1e-3, 1.0, 1e3):
    dd = ratio * crossover
    print(f"  {ratio:8.3f}  {local_power(bound_sheets, dd):.3f}"
          f"  {pair_law(dd, 1.0, 1.0) / bound_sheets(dd):.4g}")
print(f"carrier density = {density_cm2:.1e} cm^-2 = {density:.5f} bohr^-2")
print("carrier mass = 1 electron mass")
print(f"distance = {distance_nm:.0f} nm = {distance:.2f} bohr")
print(f"scattering energy = {scatter_ev:.2f} eV")
print(f"thickness = {thickness_nm:.1f} nm")
print(f"bound-electron permittivity = {eps_bound:.0f}")
print(f"bound-electron resonance = {bound_ev:.1f} eV")
print(f"bound polarizability per area = {alpha_bound / NM:.4f} nm")
print(f"thermal energy at {kelvin:.0f} K = {temperature / EV:.4f} eV")
print(f"single-sheet plasmon at q=1/d = {single:.4f} eV")
print(f"upper plasmon at q=1/d = {single * np.sqrt(1 + np.exp(-1)):.4f} eV")
print(f"lower plasmon at q=1/d = {single * np.sqrt(1 - np.exp(-1)):.4f} eV")
print(f"ideal energy = {ideal(distance):.4e} hartree/bohr^2")
print(f"ideal energy = {ideal(distance) * surface:.2f} nJ/m^2")
print(f"attractive pressure = {pressure * HARTREE / BOHR**3:.2f} Pa")
print(f"pair sum, in-plane bound motion = {pair_bound * surface:.2f} nJ/m^2")
print(f"ideal energy / pair sum = {ideal(distance) / pair_bound:.2f}")
print(f"distance where both formulas are equal = {equal_distance / NM:.2f} nm")
print("change of the attraction at the example distance:")
for name, value in changes.items():
    print(f"  {name}: {100 * (value / reference - 1):+.2f} %")
print(f"  mass ratio 2, same mean 1/m: {100 * mass_change:+.2f} %")
print("combined model: d (nm), energy (nJ/m^2), ratio to ideal, power")
for d_nm in (10.0, 30.0, 100.0):
    dd = d_nm * NM
    e = combined(dd)
    print(f"  {d_nm:5.0f}  {e * surface:.4g}  {e / ideal(dd):.3f}"
          f"  {local_power(combined, dd):.3f}")
print("tests ok")
```

Printed output:

```
K, constant of the law = 0.012562
K from mode sum in a box = 0.012561
power of 1/d from mode sum = 2.5007
share of K from second order = 93.29 %
bound-charge sheets: d/d_c, power of 1/d, pair sum / full energy
     0.001  2.503  4.721e+04
     1.000  3.150  4.254
  1000.000  3.997  1.003
carrier density = 8.0e+14 cm^-2 = 0.02240 bohr^-2
carrier mass = 1 electron mass
distance = 30 nm = 566.92 bohr
scattering energy = 0.10 eV
thickness = 0.7 nm
bound-electron permittivity = 10
bound-electron resonance = 3.0 eV
bound polarizability per area = 0.5013 nm
thermal energy at 300 K = 0.0259 eV
single-sheet plasmon at q=1/d = 0.4288 eV
upper plasmon at q=1/d = 0.5015 eV
lower plasmon at q=1/d = 0.3409 eV
ideal energy = -2.4571e-10 hartree/bohr^2
ideal energy = -382.54 nJ/m^2
attractive pressure = 31.88 Pa
pair sum, in-plane bound motion = -43.93 nJ/m^2
ideal energy / pair sum = 8.71
distance where both formulas are equal = 7.09 nm
change of the attraction at the example distance:
  temperature 300 K: +0.86 %
  scattering: -14.63 %
  bound electrons: +15.50 %
  retardation: +0.04 %
  Fermi velocity: -0.25 %
  thickness (isotropic slab): +7.66 %
  mass ratio 2, same mean 1/m: -0.71 %
combined model: d (nm), energy (nJ/m^2), ratio to ideal, power
     10  -7603  1.275  2.708
     30  -399.1  1.043  2.646
    100  -17.98  0.953  2.483
tests ok
```
